# High R² in a wide window does not certify the band-edge mass: a program that tests the result

```python
# Result under test: a quadratic fit c0 + c2 k^2 to E = a k^2 + b k^4 + ... on
# 0 <= k <= K has, on a dense even mesh and to leading order, the biased slope
# c2 = a + (6/7) b K^2. With energy noise sigma,
# the window of highest R^2 is wider than the window of smallest rms slope error
# by the factor (45 (N-2)/4)^(1/8), for N evenly spaced points (leading order).
# Symbols: a = hbar^2/(2 m*), b and c = quartic and sextic coefficients,
# K = window edge (1/nm), beta = b K^2/a, R^2 = coefficient of determination.
# Energies in eV, lengths in nm, masses in units of the free-electron mass m0.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(12345)
free_a = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
mass, gap, sigma, N = 0.05, 1.0, 3e-4, 20
a = free_a / mass
b = -a**2 / gap
c = 2 * a**3 / gap**2
samples = 20000


def mesh(K, n=N):
    return K * (np.arange(n) + 0.5) / n


def band(k, curvature=a, band_gap=gap):
    """Upper eigenvalue of the two-band matrix, measured from the band edge."""
    k = np.atleast_1d(k)
    H = np.zeros((len(k), 2, 2))
    H[:, 0, 0], H[:, 1, 1] = band_gap / 2, -band_gap / 2
    H[:, 0, 1] = H[:, 1, 0] = np.sqrt(curvature * band_gap) * k
    return np.linalg.eigvalsh(H)[:, 1] - band_gap / 2


def fit(k, energies, powers=(0, 2)):
    """Least squares; returns the k^2 coefficient, R^2 and residual sum."""
    scale = k.max()
    X = np.column_stack([(k / scale)**p for p in powers])
    coef = np.linalg.lstsq(X, energies, rcond=None)[0]
    ssr = ((energies - X @ coef)**2).sum(axis=0)
    sst = ((energies - energies.mean(axis=0))**2).sum(axis=0)
    return coef[powers.index(2)] / scale**2, 1 - ssr / sst, ssr


def spread(k):
    return ((k**2 - np.mean(k**2))**2).sum()


def noisy(k, noise):
    return band(k)[:, None] + noise * rng.standard_normal((len(k), samples))


# --- Projection coefficients from the normal equations on the unit interval
def gram(powers):
    return sp.Matrix(len(powers), len(powers),
                     lambda i, j: sp.Rational(1, powers[i] + powers[j] + 1))


def project(power, powers):
    rhs = sp.Matrix([sp.Rational(1, power + p + 1) for p in powers])
    return gram(powers).LUsolve(rhs)


R = sp.Rational
p4 = project(4, (0, 2))
assert p4[1] == R(6, 7) and p4[0] == -R(3, 35)
assert project(4, (2,))[0] == R(5, 7)
assert project(6, (0, 2, 4))[1] == -R(5, 11)
x = sp.symbols("x")


def variance(f):
    return sp.integrate(sp.expand(f**2), (x, 0, 1)) - sp.integrate(f, (x, 0, 1))**2


hidden = variance(p4[1] * x**2) / variance(x**4)
assert hidden == R(45, 49)
slope_var_2 = gram((0, 2)).inv()[1, 1]
slope_var_4 = gram((0, 2, 4)).inv()[1, 1]
assert slope_var_2 == R(45, 4) and slope_var_4 / slope_var_2 == R(49, 4)

# --- Series of the two-band eigenvalue
q, A, G = sp.symbols("q A G", positive=True)
coupling = sp.sqrt(A * G) * q
roots = sp.Matrix([[G / 2, coupling], [coupling, -G / 2]]).eigenvals()
upper = [r for r in roots if float(r.subs({q: 0, A: 1, G: 1})) > 0][0]
series = sp.series(upper - G / 2, q, 0, 8).removeO()
assert sp.simplify(series - (A * q**2 - A**2 / G * q**4
                             + 2 * A**3 / G**2 * q**6)) == 0

# --- Noise-free slope and R^2 of purely quartic bands, both signs of beta
dense = mesh(1.0, 2000)
for beta in (-0.3, -0.1, 0.2):
    slope, r2, _ = fit(dense, dense**2 + beta * dense**4)
    assert abs(slope - (1 + 6 * beta / 7)) < 1e-5
    misfit = 16 / 245 * beta**2
    formula = misfit / ((1 + 6 * beta / 7)**2 + misfit)
    assert abs((1 - r2) / formula - 1) < 1e-3
# A cosine band 2(1 - cos k) has a = 1, b = -1/12: same law, other band shape
kc = mesh(0.2, 2000)
cos_bias = fit(kc, 2 * (1 - np.cos(kc)))[0] - 1
assert abs(cos_bias / (-6 / 7 * 0.2**2 / 12) - 1) < 0.01


# --- Noise: expected unexplained fraction and rms slope error
def unexplained(K, noise):
    k = mesh(K)
    E = band(k)
    ssr = fit(k, E)[2]
    sst = ((E - E.mean())**2).sum()
    return (ssr + (N - 2) * noise**2) / (sst + (N - 1) * noise**2)


def rms_error(K, noise):
    k = mesh(K)
    return np.sqrt((fit(k, band(k))[0] - a)**2 + noise**2 / spread(k))


def best_window(function, noise, guess):
    res = minimize_scalar(lambda t: np.log(function(np.exp(t), noise)),
                          bounds=(np.log(guess / 3), np.log(guess * 3)),
                          method="bounded", options={"xatol": 1e-7})
    return np.exp(res.x)


def window_r2(noise):
    return (45 * 245 / 64 * (1 - 2 / N) * noise**2 / b**2)**0.125


def window_mass(noise):
    return (45 * 49 / 144 * noise**2 / (N * b**2))**0.125


ratio_formula = (45 * (N - 2) / 4)**0.125
weak = 1e-6  # weak noise keeps both best windows in the quartic regime
weak_r2 = best_window(unexplained, weak, window_r2(weak))
weak_mass = best_window(rms_error, weak, window_mass(weak))
assert abs(weak_r2 / window_r2(weak) - 1) < 0.02
assert abs(weak_mass / window_mass(weak) - 1) < 0.02
assert abs(weak_r2 / weak_mass / ratio_formula - 1) < 0.02
k = mesh(window_r2(weak))
slopes, _, ssr = fit(k, noisy(k, weak))
reported = np.sqrt(np.mean(ssr) / (N - 2) / spread(k))
weak_bias = abs(slopes.mean() - a)
assert abs(weak_bias / slopes.std() / np.sqrt(45 * (N - 2) / 4) - 1) < 0.05
assert abs(weak_bias / reported / np.sqrt(45 * (N - 2) / 8) - 1) < 0.05

print(f"band-edge mass {mass:.3f} m0, gap {gap:.2f} eV, N = {N}")
print(f"energy noise {sigma*1e3:.2f} meV; 1 meV rounding rms {1/np.sqrt(12):.3f} meV")
print(f"a = {a:.4f} eV nm^2, b = {b:.4f} eV nm^4, c = {c:.4f} eV nm^6")
print(f"share of k^4 variance absorbed by slope: {100*float(hidden):.1f} %")
print("K(1/nm) R2 exact  R2 noisy  slope bias% scatter% rms%  mass(m0)")
table, exact_r2 = {}, []
for K in (0.10, 0.15, 0.20, 0.30, 0.40):
    k = mesh(K)
    slope0, r20, _ = fit(k, band(k))
    slopes, r2, _ = fit(k, noisy(k, sigma))
    rms = np.sqrt(np.mean((slopes - a)**2))
    assert abs(np.mean(1 - r2) / unexplained(K, sigma) - 1) < 0.03
    assert abs(rms / rms_error(K, sigma) - 1) < 0.03
    exact_r2.append(r20)
    table[K] = (slope0, r2, slopes, rms)
    print(f"{K:.2f}    {r20:.6f}  {r2.mean():.5f}   {100*(slope0/a-1):7.2f}"
          f"    {100*slopes.std()/a:5.2f}   {100*rms/a:5.2f}  {free_a/slope0:.5f}")
assert np.all(np.diff(exact_r2) < 0)  # without noise R^2 falls with width
narrow, wide = 0.15, 0.30
assert table[wide][1].mean() > table[narrow][1].mean()
assert table[wide][3] > 2 * table[narrow][3]
trap = np.mean((table[wide][1] > table[narrow][1])
               & (abs(table[wide][2] - a) > abs(table[narrow][2] - a)))
assert trap > 0.95
print(f"data sets where 0.30 has better R2, worse slope than 0.15: {100*trap:.1f} %")

K_r2 = best_window(unexplained, sigma, window_r2(sigma))
K_mass = best_window(rms_error, sigma, window_mass(sigma))
# Tolerance allows for the sextic term, left out of the closed formulas
assert abs(K_r2 / window_r2(sigma) - 1) < 0.10
assert abs(K_mass / window_mass(sigma) - 1) < 0.05
print(f"highest-R2 window: formula {window_r2(sigma):.4f}, numeric {K_r2:.4f} 1/nm")
print(f"best-slope window: formula {window_mass(sigma):.4f}, numeric {K_mass:.4f} 1/nm")
print(f"ratio of windows: formula {ratio_formula:.3f}, numeric {K_r2/K_mass:.3f}")
for label, K in (("highest-R2", K_r2), ("best-slope", K_mass)):
    k = mesh(K)
    slope0, _, ssr0 = fit(k, band(k))
    scatter = sigma / np.sqrt(spread(k))
    se = np.sqrt((ssr0 / (N - 2) + sigma**2) / spread(k))
    print(f"{label}: R2 {1-unexplained(K, sigma):.5f}, mass {free_a/slope0:.5f} m0,"
          f" rms slope error {100*rms_error(K, sigma)/a:.2f} %")
    print(f"  |bias|/scatter {abs(slope0-a)/scatter:.2f},"
          f" |bias|/reported error {abs(slope0-a)/se:.2f}")
print(f"leading-order ratios at highest R2: {np.sqrt(45*(N-2)/4):.2f}"
      f" and {np.sqrt(45*(N-2)/8):.2f}")

# --- Energies rounded to 1 meV, with a random energy zero
rounded = {}
for K in (narrow, wide):
    k = mesh(K)
    shifted = band(k)[:, None] + rng.uniform(0, 1e-3, (1, samples))
    slopes, r2, _ = fit(k, np.round(shifted / 1e-3) * 1e-3)
    rounded[K] = (r2.mean(), np.sqrt(np.mean((slopes - a)**2)))
    print(f"rounded to 1 meV, K {K:.2f}: R2 {rounded[K][0]:.5f},"
          f" rms slope error {100*rounded[K][1]/a:.2f} %")
assert rounded[wide][0] > rounded[narrow][0]
assert rounded[wide][1] > 1.5 * rounded[narrow][1]

# --- Cures: halved window and added quartic term
k = mesh(wide)
wide_slope, narrow_slope = table[wide][0], table[narrow][0]
bias = wide_slope - a
estimate = 4 / 3 * (wide_slope - narrow_slope)
assert abs(estimate / bias - 1) < 0.15
print(f"K 0.30 slope bias: true {100*bias/a:.2f} %,"
      f" from halved window {100*estimate/a:.2f} %")
small = mesh(0.05, 400)
quartic_bias = fit(small, band(small), (0, 2, 4))[0] - a
assert abs(quartic_bias / (-5 / 11 * c * 0.05**4) - 1) < 0.02
q_slopes = fit(k, noisy(k, sigma), (0, 2, 4))[0]
q_bias = fit(k, band(k), (0, 2, 4))[0] - a
inflation = q_slopes.std() / table[wide][2].std()
assert abs(inflation / 3.5 - 1) < 0.05
q_rms = np.sqrt(np.mean((q_slopes - a)**2))
assert q_rms < table[wide][3]
print(f"quartic fit, K 0.30: bias {100*q_bias/a:.2f} %, scatter"
      f" {100*q_slopes.std()/a:.2f} %, rms {100*q_rms/a:.2f} %")
print(f"scatter of quartic fit / quadratic fit: {inflation:.2f}")

# --- Sizes of neglected effects
with_free = fit(k, free_a * k**2 + band(k, a - free_a))[0]
print(f"with free-electron term, K 0.30: slope bias {100*(with_free/a-1):.2f} %")
warped = fit(k, band(k) + 0.2 * b * k**4)[0]
print(f"20 % larger |b| in one direction: false mass anisotropy"
      f" {100*(wide_slope/warped-1):.2f} %")
gamma = 0.02  # rough typical cubic spin-splitting strength, eV nm^3; k along [110]
split = fit(k, band(k) + gamma / 2 * k**3)[0] - wide_slope
assert project(3, (0, 2))[1] == R(15, 16)
assert abs(split / (15 / 16 * gamma / 2 * wide) - 1) < 0.01
print(f"spin splitting {gamma:.2f} eV nm^3 (rough): one-branch slope shift"
      f" {100*split/a:.2f} %")
tiny = mesh(0.01)
half_gap_mass = free_a / fit(tiny, band(tiny, a * gap / (gap / 2), gap / 2))[0]
assert abs(half_gap_mass / (mass / 2) - 1) < 1e-3
print(f"gap halved at fixed coupling: band-edge mass {half_gap_mass:.4f} m0")

kT = const.k * 300 / const.e


def root(kk):
    return np.sqrt(1 + 4 * a * kk**2 / gap)


def weight(kk):
    return kk**2 * np.exp(-gap / 2 * (root(kk) - 1) / kT)


norm = quad(weight, 0, 4)[0]
inverse = quad(lambda s: weight(s) * (root(s)**-3 + 2 / root(s)) / 3, 0, 4)[0] / norm
by_velocity = quad(lambda s: weight(s) * (2 * a * s / root(s))**2, 0, 4)[0] / norm
assert abs(by_velocity / (6 * a * kT) / inverse - 1) < 1e-5
print(f"kT at 300 K {kT*1e3:.2f} meV; band energy at K 0.30: {band(wide)[0]*1e3:.1f} meV")
print(f"300 K nondegenerate conductivity mass, constant scattering time: {mass/inverse:.5f} m0")
density = 1e18
kF = (3 * np.pi**2 * density * 1e-21)**(1 / 3)
EF = band(kF)[0]
step = 1e-4
velocity = (band(kF + step)[0] - band(kF - step)[0]) / (2 * step)
fermi_mass = 2 * free_a * kF / velocity
assert abs(fermi_mass / (mass * (1 + 2 * EF / gap)) - 1) < 1e-5
print(f"n = {density:.0e} cm^-3: kF {kF:.4f} 1/nm, EF {EF*1e3:.1f} meV,"
      f" mass at EF {fermi_mass:.5f} m0")
print("all assertions hold")
```

It prints:

```
band-edge mass 0.050 m0, gap 1.00 eV, N = 20
energy noise 0.30 meV; 1 meV rounding rms 0.289 meV
a = 0.7620 eV nm^2, b = -0.5806 eV nm^4, c = 0.8849 eV nm^6
share of k^4 variance absorbed by slope: 91.8 %
K(1/nm) R2 exact  R2 noisy  slope bias% scatter% rms%  mass(m0)
0.10    0.999996  0.98433     -0.64     2.98    3.05  0.05032
0.15    0.999982  0.99679     -1.43     1.32    1.93  0.05072
0.20    0.999946  0.99891     -2.48     0.73    2.58  0.05127
0.30    0.999760  0.99954     -5.28     0.33    5.29  0.05279
0.40    0.999353  0.99928     -8.73     0.19    8.74  0.05478
data sets where 0.30 has better R2, worse slope than 0.15: 99.8 %
highest-R2 window: formula 0.2832, numeric 0.2984 1/nm
best-slope window: formula 0.1458, numeric 0.1475 1/nm
ratio of windows: formula 1.942, numeric 2.024
highest-R2: R2 0.99954, mass 0.05276 m0, rms slope error 5.24 %
  |bias|/scatter 15.73, |bias|/reported error 10.95
best-slope: R2 0.99657, mass 0.05070 m0, rms slope error 1.94 %
  |bias|/scatter 1.01, |bias|/reported error 1.01
leading-order ratios at highest R2: 14.23 and 10.06
rounded to 1 meV, K 0.15: R2 0.99682, rms slope error 1.64 %
rounded to 1 meV, K 0.30: R2 0.99957, rms slope error 5.29 %
K 0.30 slope bias: true -5.28 %, from halved window -5.14 %
quartic fit, K 0.30: bias -0.34 %, scatter 1.17 %, rms 1.22 %
scatter of quartic fit / quadratic fit: 3.56
with free-electron term, K 0.30: slope bias -4.79 %
20 % larger |b| in one direction: false mass anisotropy 1.25 %
spin splitting 0.02 eV nm^3 (rough): one-branch slope shift 0.37 %
gap halved at fixed coupling: band-edge mass 0.0250 m0
kT at 300 K 25.85 meV; band energy at K 0.30: 64.4 meV
300 K nondegenerate conductivity mass, constant scattering time: 0.05641 m0
n = 1e+18 cm^-3: kF 0.3094 1/nm, EF 68.3 meV, mass at EF 0.05683 m0
all assertions hold
```
